# Maximum-entropy ring statistics and Lemaître's law for two-dimensional silica: verification in Python

```python
"""Maximum-entropy ring statistics of a planar three-coordinated network.

Result under test: with sum p_n = 1, sum n p_n = 6 and sum p_n/n = q fixed,
entropy is largest for p_n = exp(-lam1*n - lam2/n)/Z, n >= 3. The variance
mu2 = sum (n-6)^2 p_n is then a decreasing function of the hexagon fraction p6,
close to 1/(2 pi p6^2) at moderate p6 and to 1-p6 when p6 approaches one.
Symbols: n ring size (Si atoms of one layer), p_n ring fraction,
q mean inverse size, lam1 and lam2 Lagrange multipliers, Z normalisation.
"""
import numpy as np
import mpmath as mp
from scipy.linalg import null_space
from scipy.optimize import brentq, linprog
from scipy.spatial import Voronoi

ALL_SIZES = np.arange(3, 301, dtype=float)


def ring_law(lam2, mean=6.0, sizes=ALL_SIZES, prior=None):
    """Return lam1 and p_n for given lam2 and mean ring size."""
    log_prior = np.zeros(len(sizes)) if prior is None else np.log(prior)

    def fractions(lam1):
        exponent = log_prior - lam1 * sizes - lam2 / sizes
        weight = np.exp(exponent - exponent.max())
        return weight / weight.sum()

    lam1 = brentq(lambda x: fractions(x) @ sizes - mean, 0.0,
                  lam2 / 9 + 5, xtol=1e-14, rtol=1e-14)
    return lam1, fractions(lam1)


def law_at_hexagon_fraction(target, mean=6.0, sizes=ALL_SIZES, prior=None):
    """Return lam1, lam2 and p_n at a prescribed p6."""
    def mismatch(lam2):
        p = ring_law(lam2, mean, sizes, prior)[1]
        return p[sizes == 6][0] - target
    lam2 = brentq(mismatch, 0.0, 3000.0, xtol=1e-11, rtol=1e-13)
    lam1, p = ring_law(lam2, mean, sizes, prior)
    return lam1, lam2, p


def variance(p, sizes=ALL_SIZES):
    mean = p @ sizes
    return p @ (sizes - mean) ** 2


def gaussian_branch(p6):
    return 1 / (2 * np.pi * p6**2)


# Direct entropy maximisation inside the constraint plane, no exponential ansatz
small = np.arange(3, 11, dtype=float)
trial = np.array([.03, .12, .25, .29, .15, .08, .05, .03])
constraints = np.array([np.ones(8), small, 1 / small])
assert abs(trial.sum() - 1) < 1e-12 and abs(trial @ small - 6) < 1e-12
directions = null_space(constraints)
best = trial.copy()
for _ in range(60):
    gradient = directions.T @ (np.log(best) + 1)
    hessian = directions.T @ (directions / best[:, None])
    step = -directions @ np.linalg.solve(hessian, gradient)
    scale = 1.0
    old = best @ np.log(best)
    while scale > 1e-10:
        new = best + scale * step
        if new.min() > 0 and new @ np.log(new) <= old + 1e-14:
            best = new
            break
        scale /= 2
entropy_trial = -trial @ np.log(trial)
entropy_best = -best @ np.log(best)
mid = small[1:-1]
second_difference = np.diff(np.log(best), 2)
lam2_estimates = -second_difference * mid * (mid**2 - 1) / 2
assert np.ptp(lam2_estimates) < 1e-5 * abs(lam2_estimates.mean())
assert np.max(abs(ring_law(lam2_estimates.mean(), sizes=small)[1] - best)) < 1e-7
relative_entropy = trial @ np.log(trial / best)
assert abs(entropy_best - entropy_trial - relative_entropy) < 1e-9
assert entropy_best > entropy_trial

# Topology and angles measured on a periodic random Voronoi network
rng = np.random.default_rng(7)
n_cells = 2000
seeds = rng.random((n_cells, 2))
shifts = [(0, 0)] + [(i, j) for i in (-1, 0, 1) for j in (-1, 0, 1) if (i, j) != (0, 0)]
net = Voronoi(np.vstack([seeds + np.array(s) for s in shifts]))
cell_sizes, cell_angles = [], []
for i in range(n_cells):
    corner = net.vertices[net.regions[net.point_region[i]]]
    polar = np.arctan2(*(corner - seeds[i]).T[::-1])
    corner = corner[np.argsort(polar)]
    back = np.roll(corner, 1, axis=0) - corner
    ahead = np.roll(corner, -1, axis=0) - corner
    cross = ahead[:, 0] * back[:, 1] - ahead[:, 1] * back[:, 0]
    angle = np.arctan2(cross, np.sum(back * ahead, axis=1))
    cell_sizes.append(len(corner))
    cell_angles.append(np.degrees(angle).mean())
cell_sizes = np.array(cell_sizes)
assert cell_sizes.sum() == 6 * n_cells
voronoi_angle = np.mean(cell_angles)
assert abs(voronoi_angle - 180 * (1 - 2 * np.mean(1 / cell_sizes))) < 1e-4
voronoi_p6 = np.mean(cell_sizes == 6)
voronoi_mu2 = np.mean((cell_sizes - 6.0) ** 2)
voronoi_maxent = variance(law_at_hexagon_fraction(voronoi_p6)[2])

# Monotonic dependence: finite differences against moment formulas
lam2_test, h = 120.0, 1e-2
p = ring_law(lam2_test)[1]
up, down = ring_law(lam2_test + h)[1], ring_law(lam2_test - h)[1]
slope_p6 = np.log(up[3] / down[3]) / (2 * h)
assert abs(slope_p6 / (p @ (1 / ALL_SIZES) - 1 / 6) - 1) < 1e-5
slope_mu2 = (variance(up) - variance(down)) / (2 * h)
s, w = ALL_SIZES[:40], p[:40]
a, b, c = s[:, None, None], s[None, :, None], s[None, None, :]
triple = w[:, None, None] * w[None, :, None] * w[None, None, :]
G = np.sum(triple * ((a - b) * (b - c) * (c - a)) ** 2 / (a * b * c)) / 6
assert abs(slope_mu2 / (-G / variance(p)) - 1) < 1e-5
spread_identity = p @ ((ALL_SIZES - 6) ** 2 / ALL_SIZES) / 36
assert abs(spread_identity - (p @ (1 / ALL_SIZES) - 1 / 6)) < 1e-12

# End of the family without the inverse-size constraint
geometric = ring_law(0.0)[1]
assert abs(geometric[3] - 27 / 256) < 1e-10 and abs(variance(geometric) - 12) < 1e-8

# Continuous-size law: direct quadrature of the first surviving correction
mp.mp.dps = 30
omega = mp.mpf(1000)
density = lambda t: mp.exp(-omega / 2 * (t + 1 / t - 2))
cuts = [mp.mpf(x) / 10 for x in range(6, 17)]
norm = mp.quad(density, cuts)
t_mean = mp.quad(lambda t: t * density(t), cuts) / norm
t_var = mp.quad(lambda t: (t - t_mean) ** 2 * density(t), cuts) / norm
product = 2 * mp.pi * t_var * (density(t_mean) / norm) ** 2
coefficient = float((product - 1) / (t_var / t_mean**2) ** 2)
assert abs(coefficient + 0.75) < 0.02

# High hexagon fraction: excess over 1-p6 is carried by eight-rings
p99 = law_at_hexagon_fraction(0.99)[2]
excess = variance(p99) - (1 - p99[3])
predicted_excess = 3 * p99[3] * ((1 - p99[3]) / (2 * p99[3])) ** 3.25
assert abs(excess / predicted_excess - 1) < 2e-3

# Accuracy of the two closed forms and their closest approach
grid = np.linspace(0.30, 0.66, 37)
errors = np.array([gaussian_branch(x) / variance(law_at_hexagon_fraction(x)[2]) - 1
                   for x in grid])
assert np.max(abs(errors)) < 0.02
fine = np.linspace(0.3, 0.95, 65001)
branch_ratio = gaussian_branch(fine) / (1 - fine)
closest = fine[np.argmin(branch_ratio)]
assert abs(closest - 2 / 3) < 1e-4
assert abs(branch_ratio.min() - 27 / (8 * np.pi)) < 1e-6
switch = brentq(lambda x: variance(law_at_hexagon_fraction(x)[2])
                - (gaussian_branch(x) + 1 - x) / 2, 0.6, 0.8)
switch_mu2 = variance(law_at_hexagon_fraction(switch)[2])
switch_error = gaussian_branch(switch) / switch_mu2 - 1

# Worked example: rough typical silica-bilayer image
hexagon_fraction, si_distance, side = 0.45, 0.31, 10.0
lam1, lam2, p = law_at_hexagon_fraction(hexagon_fraction)
mu2 = variance(p)
q = p @ (1 / ALL_SIZES)
ring_area = 1.5 * np.sqrt(3) * si_distance**2
n_rings = int(round(side**2 / ring_area))

# What p6 alone allows when entropy is not maximised (sizes 4 to 9)
limited = np.arange(4, 10, dtype=float)
equalities = np.array([np.ones(6), limited, limited == 6], dtype=float)
values = [1, 6, hexagon_fraction]
square = (limited - 6) ** 2
lowest = linprog(square, A_eq=equalities, b_eq=values).fun
highest = -linprog(-square, A_eq=equalities, b_eq=values).fun
assert abs(lowest - (1 - hexagon_fraction)) < 1e-8 and lowest < mu2 < highest

# Neglected effects for the same example
sample_p = p[:30] / p[:30].sum()
counts = rng.multinomial(n_rings, sample_p, size=20000)
sample_p6 = counts[:, 3] / n_rings
sample_mu2 = counts @ (ALL_SIZES[:30] - 6) ** 2 / n_rings
std_p6 = np.sqrt(hexagon_fraction * (1 - hexagon_fraction) / n_rings)
std_mu2 = np.sqrt((p @ (ALL_SIZES - 6) ** 4 - mu2**2) / n_rings)
assert abs(sample_p6.std() / std_p6 - 1) < 0.03
assert abs(sample_mu2.std() / std_mu2 - 1) < 0.03
product_scatter = np.std(2 * np.pi * sample_mu2 * sample_p6**2)

diameter = si_distance / np.sin(np.pi / ALL_SIZES[:30])
seen = sample_p * np.clip(1 - diameter / side, 0, None) ** 2
seen /= seen.sum()
coordination = 2.99
defect_mean = 2 * coordination / (coordination - 2)
mu2_defect = variance(law_at_hexagon_fraction(hexagon_fraction, mean=defect_mean)[2])
penalty = np.where(ALL_SIZES <= 4, 0.1, 1.0)
mu2_strain = variance(law_at_hexagon_fraction(hexagon_fraction, prior=penalty)[2])
mu2_cut = variance(law_at_hexagon_fraction(hexagon_fraction, sizes=limited)[2], limited)

print("DIRECT ENTROPY MAXIMUM, sizes 3-10 (dimensionless)")
print(f"entropy of trial and of maximum: {entropy_trial:.5f}, {entropy_best:.5f}")
print(f"lam2 from second differences: min {lam2_estimates.min():.5f}, max {lam2_estimates.max():.5f}")
print("PERIODIC VORONOI NETWORK (not a silica model)")
print(f"cells: {n_cells}; mean size: {cell_sizes.mean():.6f}")
print(f"mean ring-averaged interior angle: {voronoi_angle:.3f} degrees")
print(f"p6: {voronoi_p6:.4f}; mu2: {voronoi_mu2:.4f}; maximum-entropy mu2 at this p6: {voronoi_maxent:.4f}")
print("LIMITS AND ACCURACY (dimensionless)")
print(f"lam2=0: p6 = {geometric[3]:.6f}, mu2 = {variance(geometric):.4f}")
print(f"continuous-law correction coefficient: {coefficient:.4f}")
print(f"p6=0.99: excess mu2-(1-p6) = {excess:.4e}, eight-ring formula {predicted_excess:.4e}")
print(f"largest error of 1/(2 pi p6^2), p6 0.30-0.66: {100*np.max(abs(errors)):.3f} %")
print(f"closest approach of closed forms: p6 = {closest:.4f}, ratio {branch_ratio.min():.4f}")
print(f"equal-error switch: p6 = {switch:.4f}, error of each form {100*switch_error:.2f} %")
print("p6     lam2      mu2      1/(2 pi p6^2)  1-p6")
for x in (0.30, 0.40, 0.50, 0.60, 0.70, 0.80, 0.90):
    _, l2, px = law_at_hexagon_fraction(x)
    print(f"{x:.2f} {l2:9.3f} {variance(px):9.5f} {gaussian_branch(x):12.5f} {1-x:9.2f}")
print("WORKED EXAMPLE")
print(f"p6: {hexagon_fraction:.2f}; Si-Si distance: {si_distance:.2f} nm; image side: {side:.1f} nm")
print(f"hexagon area: {ring_area:.4f} nm^2; estimated rings: {n_rings}")
print(f"lam1: {lam1:.5f}; lam2: {lam2:.4f}; q: {q:.6f}")
print(f"ring-averaged interior angle: {180*(1-2*q):.3f} degrees")
for n in range(3, 11):
    print(f"p_{n}: {p[n-3]:.3e}")
print(f"mu2: {mu2:.5f}; 1/(2 pi p6^2): {gaussian_branch(hexagon_fraction):.5f}")
print(f"mu2 allowed by p6 alone, sizes 4-9: {lowest:.3f} to {highest:.3f}")
print("NEGLECTED EFFECTS IN THE EXAMPLE")
print(f"sampling standard deviations: p6 {std_p6:.4f}, mu2 {std_mu2:.4f}")
print(f"sampling scatter of 2 pi mu2 p6^2: {product_scatter:.4f}")
print(f"edge loss: mean {seen @ ALL_SIZES[:30]:.4f}, p6 {seen[3]:.4f}, mu2 {variance(seen, ALL_SIZES[:30]):.4f}")
print(f"coordination {coordination:.2f}: mean size {defect_mean:.4f}, mu2 {mu2_defect:.4f}")
print(f"prior factor {penalty[0]:.1f} on sizes 3-4: mu2 {mu2_strain:.4f}")
print(f"sizes limited to 4-9: mu2 {mu2_cut:.4f}")
print("all assertions hold")
```

Printed output:

```
DIRECT ENTROPY MAXIMUM, sizes 3-10 (dimensionless)
entropy of trial and of maximum: 1.80680, 1.81754
lam2 from second differences: min 35.46228, max 35.46228
PERIODIC VORONOI NETWORK (not a silica model)
cells: 2000; mean size: 6.000000
mean ring-averaged interior angle: 116.855 degrees
p6: 0.2955; mu2: 1.8140; maximum-entropy mu2 at this p6: 1.8193
LIMITS AND ACCURACY (dimensionless)
lam2=0: p6 = 0.105469, mu2 = 12.0000
continuous-law correction coefficient: -0.7478
p6=0.99: excess mu2-(1-p6) = 1.0200e-07, eight-ring formula 1.0200e-07
largest error of 1/(2 pi p6^2), p6 0.30-0.66: 0.990 %
closest approach of closed forms: p6 = 0.6667, ratio 1.0743
equal-error switch: p6 = 0.7044, error of each form 4.08 %
p6     lam2      mu2      1/(2 pi p6^2)  1-p6
0.30    56.681   1.76538      1.76839      0.70
0.40   104.128   0.99357      0.99472      0.60
0.50   165.219   0.63860      0.63662      0.50
0.60   239.022   0.44611      0.44210      0.40
0.70   326.675   0.31336      0.32481      0.30
0.80   437.648   0.20273      0.24868      0.20
0.90   607.135   0.10022      0.19649      0.10
WORKED EXAMPLE
p6: 0.45; Si-Si distance: 0.31 nm; image side: 10.0 nm
hexagon area: 0.2497 nm^2; estimated rings: 401
lam1: 3.94140; lam2: 132.9961; q: 0.170300
ring-averaged interior angle: 118.692 degrees
p_3: 1.451e-05
p_4: 1.834e-02
p_5: 2.752e-01
p_6: 4.500e-01
p_7: 2.074e-01
p_8: 4.329e-02
p_9: 5.332e-03
p_10: 4.539e-04
mu2: 0.78524; 1/(2 pi p6^2): 0.78595
mu2 allowed by p6 alone, sizes 4-9: 0.550 to 3.300
NEGLECTED EFFECTS IN THE EXAMPLE
sampling standard deviations: p6 0.0248, mu2 0.0595
sampling scatter of 2 pi mu2 p6^2: 0.0883
edge loss: mean 5.9844, p6 0.4500, mu2 0.7787
coordination 2.99: mean size 6.0404, mu2 0.7996
prior factor 0.1 on sizes 3-4: mu2 0.7337
sizes limited to 4-9: mu2 0.7789
all assertions hold
```
